# Why polar hafnia has eight internal coordinates: a numerical check

```python
"""
Result under test: in space group Pca2_1 only the identity fixes a point.
Twelve atoms Hf4O8 then form three orbits of four, with 9 symmetry-allowed
coordinates, of which 8 change interatomic distances at fixed cell lengths.

Symbols: an operation maps fractional r to W*r + w (W is diagonal, +1 or -1),
up to integer lattice vectors. CELL holds a, b, c in angstrom; c is polar.
Energies are in eV, lengths in angstrom, charges in units of e.
Cell, positions, charges and springs are rough rounded model inputs.
"""
import itertools
import numpy as np
from scipy import constants as const

CELL = np.array([5.2, 5.0, 5.1])
VOLUME = CELL.prod()


def make_ops(rows):
    return [(np.array(W, float), np.array(w, float)) for W, w in rows]


PCA21 = make_ops([((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (0, 0, .5)),
                  ((1, -1, 1), (.5, 0, 0)), ((-1, 1, 1), (.5, 0, .5))])
PMC21 = make_ops([((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (0, 0, .5)),
                  ((1, -1, 1), (0, 0, .5)), ((-1, 1, 1), (0, 0, 0))])
NAMES = ["identity", "screw", "a-glide", "c-glide"]


def wrap(d):
    return d - np.round(d)


# --- group closure, and squares of operations with nearby lattice vectors added
for (W1, w1), (W2, w2) in itertools.product(PCA21, repeat=2):
    W3, w3 = W1 * W2, W1 * w2 + w1
    assert any(np.array_equal(W3, W) and np.allclose(wrap(w3 - w), 0)
               for W, w in PCA21)
for W, w in PCA21[1:]:
    for n in itertools.product(range(-2, 3), repeat=3):
        shift = w + np.array(n)
        square = W * shift + shift
        assert np.allclose(square, np.round(square))
        assert np.any(np.abs(square) > 0.5)


# --- smallest distance by which each operation moves any point of a grid
def smallest_moves(ops, size=24):
    axis = np.arange(size) / size
    pts = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    pts = pts.reshape(-1, 3)
    return np.array([np.linalg.norm(wrap(W * pts + w - pts) * CELL,
                                    axis=1).min() for W, w in ops[1:]])


def orbit_sizes(ops, size=8):
    found = set()
    for p in itertools.product(range(size), repeat=3):
        images = {tuple(np.rint(W * p + size * w).astype(int) % size)
                  for W, w in ops}
        found.add(len(images))
    return sorted(found)


moves = smallest_moves(PCA21)
assert np.allclose(moves, [CELL[2] / 2, CELL[0] / 2, CELL[2] / 2])
control_moves = smallest_moves(PMC21)
assert control_moves.min() < 1e-12
sizes, control_sizes = orbit_sizes(PCA21), orbit_sizes(PMC21)
assert sizes == [4] and control_sizes == [2, 4]

# --- hafnia structure: representatives of Hf, O1 (polar layer), O2 (spacer)
REPS = np.array([[.03, .27, .00], [.36, .07, .14], [.27, .54, .75]])
FLUORITE = np.array([[0, .25, 0], [.25, 0, .25], [.25, .5, .75]])
IS_HF = np.array([True] * 4 + [False] * 8)


def expand(reps):
    return np.array([W * r + w for r in reps for W, w in PCA21])


atoms = expand(REPS) % 1.0
IMAGES = np.array(list(itertools.product((-1, 0, 1), repeat=3)), float)


def permutation(frac, op):
    """Index of the atom onto which each atom is carried, or None."""
    W, w = op
    gap = np.abs(wrap((W * frac + w)[:, None] - frac[None])).max(axis=2)
    same = (gap < 1e-8) & (IS_HF[:, None] == IS_HF[None])
    return same.argmax(axis=1) if np.all(same.sum(axis=1) == 1) else None


perms = [permutation(atoms, op) for op in PCA21]
assert all(p is not None for p in perms)
orbits = {frozenset(int(p[i]) for p in perms) for i in range(12)}
assert len(orbits) == 3 and all(len(o) == 4 for o in orbits)

bonds = []
for j in range(4, 12):
    vec = (atoms[j] - atoms[0] + IMAGES) * CELL
    bonds.extend(np.linalg.norm(vec, axis=1))
bonds = np.sort(bonds)
coordination = int(np.sum(bonds < 2.6))
assert coordination == 7

# --- rigid shifts of the crystal that leave all four operations in place
allowed = []
for t in itertools.product(range(12), repeat=3):
    moved = atoms + np.array(t) / 12
    if all(permutation(moved, op) is not None for op in PCA21):
        allowed.append(t)
expected = set(itertools.product((0, 6), (0, 6), range(12)))
assert set(allowed) == expected


# --- how many of the nine coordinates change interatomic distances
def squared_distances(params):
    pos = expand(params.reshape(3, 3))
    i, j = np.triu_indices(12, 1)
    vec = (pos[i] - pos[j])[:, None] + IMAGES[None]
    return ((vec * CELL) ** 2).sum(axis=2).ravel()


step = 1e-3
jac = np.array([(squared_distances(REPS.ravel() + step * e)
                 - squared_distances(REPS.ravel() - step * e)) / (2 * step)
                for e in np.eye(9)]).T
_, sing, vt = np.linalg.svd(jac, full_matrices=False)
distance_rank = int(np.sum(sing > 1e-8 * sing[0]))
assert distance_rank == 8
uniform_z = np.tile([0, 0, 1], 3) / np.sqrt(3)
assert abs(abs(vt[-1] @ uniform_z) - 1) < 1e-8

# --- spring network at the zone centre: k = K0*(R0/r)^6 inside a cutoff
K0, R0, CUTOFF = 8.0, 2.1, 4.5
hess = np.zeros((36, 36))
for i, j in itertools.combinations(range(12), 2):
    for vec in (atoms[i] - atoms[j] + IMAGES) * CELL:
        r = np.linalg.norm(vec)
        if r < CUTOFF:
            block = K0 * (R0 / r) ** 6 * np.outer(vec, vec) / r ** 2
            si, sj = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
            hess[si, si] += block
            hess[sj, sj] += block
            hess[si, sj] -= block
            hess[sj, si] -= block

reps36 = []
for (W, w), p in zip(PCA21, perms):
    S = np.zeros((36, 36))
    for i in range(12):
        S[3 * p[i]:3 * p[i] + 3, 3 * i:3 * i + 3] = np.diag(W)
    assert np.allclose(S @ hess, hess @ S, atol=1e-8)
    reps36.append(S)
characters = [int(round(np.trace(S))) for S in reps36]
assert characters == [36, 0, 0, 0]


def count_stiff(projector):
    return int(np.sum(np.linalg.eigvalsh(projector @ hess @ projector) > 1e-6))


TABLE = {"A1": (1, 1, 1, 1), "A2": (1, 1, -1, -1),
         "B1": (1, -1, 1, -1), "B2": (1, -1, -1, 1)}
proj = {k: sum(x * S for x, S in zip(v, reps36)) / 4 for k, v in TABLE.items()}
total = {k: int(round(np.trace(P))) for k, P in proj.items()}
optical = {k: count_stiff(P) for k, P in proj.items()}
assert all(v == 9 for v in total.values())
assert optical == {"A1": 8, "A2": 9, "B1": 8, "B2": 8}
field_a_projector = (reps36[0] + reps36[2]) / 2
coords_field_a = count_stiff(field_a_projector)
assert coords_field_a == 16

# --- polarization: explicit sum over twelve atoms from nearest parent sites
TO_UC_CM2 = const.e * 1e6 / 1e-16
parent = expand(FLUORITE) % 1.0


def polarization(frac, charges):
    dipole = np.zeros(3)
    for i in range(12):
        cand = wrap(frac[i] - parent[IS_HF == IS_HF[i]]) * CELL
        dipole += charges[i] * cand[np.linalg.norm(cand, axis=1).argmin()]
    return dipole / VOLUME * TO_UC_CM2


Z_HF, Z_O = 5.0, -2.5
charges = np.where(IS_HF, Z_HF, Z_O)
q = (REPS[1:, 2] - REPS[0, 2]) - (FLUORITE[1:, 2] - FLUORITE[0, 2])
p_formula = 4 * CELL[2] / VOLUME * Z_O * q.sum() * TO_UC_CM2
origin_shift = np.array([0, 0, 0.05])
p_start = polarization(atoms, charges)
p_moved = polarization(atoms + origin_shift, charges)
assert np.allclose(p_start, [0, 0, p_formula], atol=1e-8)
assert np.allclose(p_moved, p_start, atol=1e-8)
unbalanced = np.where(IS_HF, 4.0, Z_O)
p_error = (polarization(atoms + origin_shift, unbalanced)
           - polarization(atoms, unbalanced))[2]
assert abs(p_error) > 1.0
p_formal = polarization(atoms, np.where(IS_HF, 4.0, -2.0))[2]

# --- static response to a field along c (polar) and along a (transverse)
FIELD_MV_CM = 2.0
field = FIELD_MV_CM * 1e8 * 1e-10
inverse = np.linalg.pinv(hess, rcond=1e-9, hermitian=True)


def response(axis):
    force = np.zeros((12, 3))
    force[:, axis] = charges * field
    return inverse @ force.ravel()


u_c, u_a = response(2), response(0)
assert np.allclose(proj["A1"] @ u_c, u_c, atol=1e-10)
assert np.allclose(proj["A1"] @ u_a, 0, atol=1e-10)
assert np.allclose(field_a_projector @ u_a, u_a, atol=1e-10)
assert np.linalg.norm(u_a) > 1e-5


def largest(u):
    return np.linalg.norm(u.reshape(12, 3), axis=1).max()


# --- quantum thermal motion from zone-centre optical modes
TEMPERATURE = 300.0
MASS_HF, MASS_O = 178.5, 16.0
mass = np.repeat(np.where(IS_HF, MASS_HF, MASS_O), 3)
lam, modes = np.linalg.eigh(hess / np.sqrt(np.outer(mass, mass)))
assert np.sum(np.abs(lam) < 1e-8) == 3 and lam[3] > 1e-5
omega = np.sqrt(lam[3:] * const.e * 1e20 / const.atomic_mass)
ratio = const.hbar * omega / (2 * const.k * TEMPERATURE)
amp2 = const.hbar / (2 * omega * const.atomic_mass) / np.tanh(ratio) * 1e20
u2 = (modes[:, 3:] ** 2 @ amp2 / mass).reshape(12, 3).sum(axis=1)
rms = np.sqrt(u2)
mode_mev = const.hbar * omega / const.e * 1e3

# --- finite film and vacancies
FILM_NM, VACANCY = 10.0, 0.01
cells_across = FILM_NM / (CELL[2] / 10)
face_fraction = 2 / cells_across
vacancy_cells = 1 - (1 - VACANCY) ** 8

print("cell a, b, c (nm):", *[f"{x / 10:.2f}" for x in CELL])
print(f"cell volume (nm^3): {VOLUME / 1000:.4f}")
for name, r in zip(("Hf", "O1", "O2"), REPS):
    print(f"{name} fractional x, y, z:", *[f"{x:.2f}" for x in r])
for name, m in zip(NAMES[1:], moves):
    print(f"smallest move by {name} (nm): {m / 10:.3f}")
print("Pca2_1 orbit sizes on grid (atoms):", sizes)
print("Pmc2_1 orbit sizes on grid (atoms):", control_sizes)
print(f"smallest move in Pmc2_1 (nm): {control_moves.min() / 10:.3f}")
print("orbits in Hf4O8 cell (count):", len(orbits))
print("O neighbours of Hf (count):", coordination)
print(f"Hf-O bond range (nm): {bonds[0] / 10:.3f} to "
      f"{bonds[coordination - 1] / 10:.3f}")
print(f"next Hf-O distance (nm): {bonds[coordination] / 10:.3f}")
print("symmetry-allowed coordinates (count):", jac.shape[1])
print("coordinates changing distances (count):", distance_rank)
print("allowed origin shifts on 12^3 grid (count):", len(allowed))
print("displacement characters:", characters)
print("all modes by type (count):", total)
print("optical modes by type (count):", optical)
print("coordinates with field along a (count):", coords_field_a)
print(f"effective charges Hf, O (e): {Z_HF:.1f}, {Z_O:.1f}")
print("relative O1, O2 shifts q (fraction of c):",
      *[f"{x + 0.0:.3f}" for x in q])
print(f"relative O1 shift (pm): {q[0] * CELL[2] * 100:.1f}")
print(f"polarization P_z (uC/cm2): {p_start[2]:.1f}")
print(f"origin shift tried (fraction of c): {origin_shift[2]:.2f}")
print(f"P_z after origin shift (uC/cm2): {p_moved[2]:.1f}")
print(f"false P_z change, Hf charge 4 e, O -2.5 e (uC/cm2): {p_error:.1f}")
print(f"P_z with formal charges 4, -2 e (uC/cm2): {p_formal:.1f}")
print(f"spring K0 (eV/angstrom^2): {K0:.1f}")
print(f"spring R0, cutoff (nm): {R0 / 10:.2f}, {CUTOFF / 10:.2f}")
print(f"optical mode range (meV): {mode_mev[0]:.1f} to {mode_mev[-1]:.1f}")
print(f"field (MV/cm): {FIELD_MV_CM:.1f}")
print(f"largest shift, field along c (pm): {largest(u_c) * 100:.2f}")
print(f"largest shift, field along a (pm): {largest(u_a) * 100:.2f}")
print(f"temperature (K): {TEMPERATURE:.0f}")
print(f"masses Hf, O (u): {MASS_HF:.1f}, {MASS_O:.1f}")
print("rms zone-centre optical motion Hf, O1, O2 (pm):",
      *[f"{rms[i] * 100:.1f}" for i in (0, 4, 8)])
print(f"film thickness (nm): {FILM_NM:.1f}")
print(f"cells across film (count): {cells_across:.1f}")
print(f"cells at the two faces (%): {100 * face_fraction:.1f}")
print(f"assumed O vacancy fraction (%): {100 * VACANCY:.1f}")
print(f"cells with a vacancy (%): {100 * vacancy_cells:.1f}")
print("success")
```

Printed output:

```
cell a, b, c (nm): 0.52 0.50 0.51
cell volume (nm^3): 0.1326
Hf fractional x, y, z: 0.03 0.27 0.00
O1 fractional x, y, z: 0.36 0.07 0.14
O2 fractional x, y, z: 0.27 0.54 0.75
smallest move by screw (nm): 0.255
smallest move by a-glide (nm): 0.260
smallest move by c-glide (nm): 0.255
Pca2_1 orbit sizes on grid (atoms): [4]
Pmc2_1 orbit sizes on grid (atoms): [2, 4]
smallest move in Pmc2_1 (nm): 0.000
orbits in Hf4O8 cell (count): 3
O neighbours of Hf (count): 7
Hf-O bond range (nm): 0.204 to 0.224
next Hf-O distance (nm): 0.322
symmetry-allowed coordinates (count): 9
coordinates changing distances (count): 8
allowed origin shifts on 12^3 grid (count): 48
displacement characters: [36, 0, 0, 0]
all modes by type (count): {'A1': 9, 'A2': 9, 'B1': 9, 'B2': 9}
optical modes by type (count): {'A1': 8, 'A2': 9, 'B1': 8, 'B2': 8}
coordinates with field along a (count): 16
effective charges Hf, O (e): 5.0, -2.5
relative O1, O2 shifts q (fraction of c): -0.110 0.000
relative O1 shift (pm): -56.1
polarization P_z (uC/cm2): 67.8
origin shift tried (fraction of c): 0.05
P_z after origin shift (uC/cm2): 67.8
false P_z change, Hf charge 4 e, O -2.5 e (uC/cm2): -12.3
P_z with formal charges 4, -2 e (uC/cm2): 54.2
spring K0 (eV/angstrom^2): 8.0
spring R0, cutoff (nm): 0.21, 0.45
optical mode range (meV): 15.2 to 80.7
field (MV/cm): 2.0
largest shift, field along c (pm): 0.57
largest shift, field along a (pm): 0.50
temperature (K): 300
masses Hf, O (u): 178.5, 16.0
rms zone-centre optical motion Hf, O1, O2 (pm): 6.8 10.1 9.1
film thickness (nm): 10.0
cells across film (count): 19.6
cells at the two faces (%): 10.2
assumed O vacancy fraction (%): 1.0
cells with a vacancy (%): 7.7
success
```
